# Charge sloshing in metallic slabs: linear, Kerker and Broyden mixing: a program that tests the result

```python
"""Charge sloshing in a metallic slab of N layers (spacing d, thickness L=N*d).

Result under test: the dielectric matrix of the layer charges has eigenvalues
    eps_m = 1 + (k_TF d)^2 / (4 sin^2(pi m / 2N)),  m = 1..N-1,
so the largest tends to 1 + (k_TF L/pi)^2.  Linear mixing needs
alpha < 2/eps_1 and slows as L^2; Kerker mixing does not slow with L;
multisecant Broyden mixing minimizes the residual over a Krylov space.
Symbols: q = excess electrons per area in each layer, residual = F(q) - q,
k_TF = Thomas-Fermi wave number, k0 = Kerker wave number.
Atomic units inside; eV and angstrom in the printed output.
"""
import numpy as np
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

fermi = 5.0 / HARTREE
spacing = 2.0 / BOHR
level_shift = 0.05 / HARTREE
k_kerker = 1.2 * BOHR
alpha_kerker, alpha_broyden = 0.5, 0.02
reduction = 1e-6

k_fermi = np.sqrt(2 * fermi)
density = k_fermi**3 / (3 * np.pi**2)
k_tf = np.sqrt(4 * k_fermi / np.pi)


def coulomb(n):
    """Potential energy of an electron from charged sheets."""
    z = spacing * np.arange(n)
    return -2 * np.pi * np.abs(z[:, None] - z[None, :])


def laplacian(n):
    """Minus the second difference with no flow through the surfaces."""
    b = np.diff(np.eye(n), axis=0)
    return b.T @ b


def eps_formula(n):
    m = np.arange(1, n)
    return 1 + (k_tf * spacing)**2 / (4 * np.sin(np.pi * m / (2 * n))**2)


def make_residual(n, shift):
    """Nonlinear Thomas-Fermi layers; the Fermi level keeps them neutral."""
    c_matrix = coulomb(n)
    external = np.zeros(n)
    external[0] = shift
    pref = spacing * 2**1.5 / (3 * np.pi**2)
    target = n * density * spacing

    def residual(q):
        v = c_matrix @ q + external
        mu = v.max() + fermi      # convex function: Newton descends safely
        for _ in range(100):
            root = np.sqrt(np.maximum(mu - v, 0))
            step = (pref * np.sum(root**3) - target) / (
                1.5 * pref * np.sum(root))
            mu -= step
            if abs(step) < 1e-15:
                break
        electrons = pref * np.maximum(mu - v, 0)**1.5
        return electrons - density * spacing - q
    return residual


def simple_mixing(residual, n, matrix, limit=20000):
    """q <- q + matrix @ residual; a number means a multiple of unity."""
    q = np.zeros(n)
    f = residual(q)
    start = np.linalg.norm(f)
    for count in range(1, limit + 1):
        q = q + (matrix * f if np.isscalar(matrix) else matrix @ f)
        f = residual(q)
        if np.linalg.norm(f) < reduction * start:
            return count, q
    raise AssertionError("mixing did not converge")


def broyden(residual, n, alpha, rcond=1e-8, limit=400):
    """Multisecant Broyden mixing; also returns predicted residual norms."""
    q = np.zeros(n)
    f = residual(q)
    start = np.linalg.norm(f)
    dq, df, predicted = [], [], []
    for count in range(1, limit + 1):
        q_best, f_best = q, f
        if df:
            a, b = np.array(df).T, np.array(dq).T
            scale = np.linalg.norm(a, axis=0)
            g = np.linalg.lstsq(a / scale, f, rcond=rcond)[0] / scale
            q_best, f_best = q - b @ g, f - a @ g
        predicted.append(np.linalg.norm(f_best) / start)
        q_new = q_best + alpha * f_best
        f_new = residual(q_new)
        dq.append(q_new - q)
        df.append(f_new - f)
        q, f = q_new, f_new
        if np.linalg.norm(f) < reduction * start:
            return count, q, np.array(predicted)
    raise AssertionError("Broyden mixing did not converge")


def kerker_matrix(n):
    g = laplacian(n) / spacing**2
    return np.linalg.solve(g + k_kerker**2 * np.eye(n), g)


def quantum_eps(length, n_cos=30):
    """Largest dielectric eigenvalue for free electrons between hard walls.

    Subbands sin(m pi z/length), planar perturbations in a cosine basis,
    no exchange-correlation, fixed electron number.
    """
    occupied = int(k_fermi * length / np.pi)
    m = np.arange(1, occupied + n_cos + 2)
    e = 0.5 * (m * np.pi / length)**2
    filling = np.maximum(fermi - e, 0) / np.pi
    gap = e[:, None] - e[None, :]
    np.fill_diagonal(gap, 1.0)
    weight = -(filling[:, None] - filling[None, :]) / gap
    np.fill_diagonal(weight, (e < fermi) / np.pi)
    p = np.arange(1, n_cos + 1)[:, None, None]
    element = np.sqrt(2 / length) * 0.5 * (
        (p == np.abs(m[:, None] - m[None, :])).astype(float)
        - (p == m[:, None] + m[None, :]))
    response = np.einsum("mn,pmn,qmn->pq", weight, element, element,
                         optimize=True)
    diag_w = np.diag(weight)
    drift = np.einsum("m,pmm->p", diag_w, element)
    response -= np.outer(drift, drift) / diag_w.sum()
    root_c = np.sqrt(4 * np.pi) * length / (np.pi * np.arange(1, n_cos + 1))
    return 1 + np.linalg.eigvalsh(root_c[:, None] * response * root_c)[-1]


# Eigenvalues from finite differences of the nonlinear map.
n_test = 20
uniform = make_residual(n_test, 0.0)
h = 1e-7
jac = np.array([(uniform(h * u) - uniform(-h * u)) / (2 * h)
                for u in np.eye(n_test)]).T
project = np.eye(n_test) - 1 / n_test
eps_num = -project @ jac @ project
eps_num = 0.5 * (eps_num + eps_num.T)
eig_num = np.linalg.eigvalsh(eps_num)[1:][::-1]
assert np.allclose(eig_num, eps_formula(n_test), rtol=1e-5)

# Stability limit and the shape and sign of the growing mode.
eps_1 = eps_formula(n_test)[0]
mode = np.cos(np.pi * (np.arange(n_test) + 0.5) / n_test)
mode /= np.linalg.norm(mode)
seed = project @ np.random.default_rng(1).normal(size=n_test) * 1e-10
change = {}
for factor, steps in ((0.95, 400), (1.05, 100)):
    q = seed.copy()
    for _ in range(steps):
        before = q
        q = q + factor * 2 / eps_1 * uniform(q)
    change[factor] = np.linalg.norm(q) / np.linalg.norm(seed)
overlap = abs(mode @ q) / np.linalg.norm(q)
step_factor = (mode @ q) / (mode @ before)
assert change[0.95] < 0.01 and change[1.05] > 100
assert overlap > 0.999 and abs(step_factor + 1.1) < 0.01

# Quantum electrons in a box obey the same leading law.
box_lengths = np.array([40.0, 80.0, 160.0])
box_eps = np.array([quantum_eps(x / BOHR) for x in box_lengths])
box_law = 1 + (k_tf * box_lengths / BOHR / np.pi)**2
box_power = np.log(box_eps[-1] / box_eps[0]) / np.log(4)
assert abs(box_eps[-1] / box_law[-1] - 1) < 0.06
assert 1.9 < box_power < 2.15

# Insulator: charge moves only across bonds between neighbouring layers.
eps_bulk = 10.0
bond = (eps_bulk - 1) / (4 * np.pi * spacing)
ins_range, ins_kerker = {}, {}
for n in (10, 40):
    p_n = np.eye(n) - 1 / n
    eps_ins = p_n @ (np.eye(n) + bond * laplacian(n) @ coulomb(n)) @ p_n
    ev = np.sort(np.linalg.eigvals(eps_ins).real)[1:]
    ins_range[n] = (ev[0], ev[-1])
    assert np.allclose(ev, eps_bulk, rtol=1e-6)
    ev = np.sort(np.linalg.eigvals(kerker_matrix(n) @ eps_ins).real)[1:]
    g_1 = (2 * np.sin(np.pi / (2 * n)) / spacing)**2
    ins_kerker[n] = ev[0]
    assert np.isclose(ev[0], eps_bulk * g_1 / (g_1 + k_kerker**2), rtol=1e-5)

# Kerker mixing leaves a bounded spectrum in the metal.
ev = np.sort(np.linalg.eigvals(kerker_matrix(n_test) @ eps_num).real)[1:]
g_all = (2 * np.sin(np.pi * np.arange(1, n_test) / (2 * n_test)) / spacing)**2
assert np.allclose(ev, np.sort((g_all + k_tf**2) / (g_all + k_kerker**2)),
                   rtol=1e-4)
kerker_range = (ev[0], ev[-1])

# Broyden mixing on a linear map against an explicit Krylov minimization.
source = make_residual(n_test, level_shift)(np.zeros(n_test))
source = project @ source
_, _, predicted = broyden(lambda x: source - eps_num @ x, n_test,
                          alpha_broyden, rcond=1e-13)
basis = [source / np.linalg.norm(source)]
kappa = eig_num[0] / eig_num[-1]
cheb = (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)
n_secants = 8
for k in range(1, n_secants + 1):
    krylov = np.array(basis).T
    image = eps_num @ krylov
    y = np.linalg.lstsq(image, source, rcond=None)[0]
    best = np.linalg.norm(source - image @ y) / np.linalg.norm(source)
    assert np.isclose(predicted[k], best, rtol=1e-4)
    assert best <= 2 * cheb**k
    new = image[:, -1]
    for _ in range(2):
        new = new - krylov @ (krylov.T @ new)
    basis.append(new / np.linalg.norm(new))

# Step counts for the nonlinear slab with a foreign first layer.
rows = []
for n in (5, 10, 20, 40):
    res = make_residual(n, level_shift)
    eps = eps_formula(n)
    alpha_best = 2 / (eps[0] + eps[-1])
    rate = (eps[0] - eps[-1]) / (eps[0] + eps[-1])
    estimate = np.log(reduction) / np.log(rate)
    n_lin, q_lin = simple_mixing(res, n, alpha_best)
    n_ker, q_ker = simple_mixing(res, n, alpha_kerker * kerker_matrix(n))
    n_bro, q_bro, _ = broyden(res, n, alpha_broyden)
    first = np.linalg.norm(res(np.zeros(n)))
    assert np.linalg.norm(q_lin - q_ker) < 2 * reduction * first
    assert np.linalg.norm(q_lin - q_bro) < 2 * reduction * first
    if n >= 10:
        assert abs(n_lin / estimate - 1) < 0.2
        assert n_bro < n_lin / 5
    rows.append((n, eps[0], eps[-1], alpha_best, estimate,
                 n_lin, n_ker, n_bro))
growth = rows[-1][5] / rows[-2][5]
assert 3.3 < growth < 4.7
assert max(r[6] for r in rows) - min(r[6] for r in rows) <= 2

per_area = 1 / BOHR**2
print(f"Fermi energy {fermi*HARTREE:.2f} eV, spacing {spacing*BOHR:.2f} A")
print(f"level shift of first layer {level_shift*HARTREE:.3f} eV")
print(f"electrons per layer area {density*spacing*per_area:.5f} 1/A^2")
print(f"k_TF = {k_tf/BOHR:.4f} 1/A = {k_tf:.4f} 1/bohr")
print(f"k_TF*d = {k_tf*spacing:.4f}")
print(f"Kerker k0 = {k_kerker/BOHR:.2f} 1/A, alpha = {alpha_kerker}")
print(f"Broyden alpha = {alpha_broyden}, residual reduction {reduction:.0e}")
print("N, L (A), eps_1, 1+(k_TF L/pi)^2, eps_min, limit 2/eps_1:")
for r in rows:
    law = 1 + (k_tf * r[0] * spacing / np.pi)**2
    print(f"{r[0]:3d} {r[0]*spacing*BOHR:6.1f} {r[1]:9.2f} {law:9.2f} "
          f"{r[2]:7.3f} {2/r[1]:.6f}")
print("N, best linear alpha, estimated steps, steps linear/Kerker/Broyden:")
for r in rows:
    print(f"{r[0]:3d} {r[3]:.6f} {r[4]:8.1f} {r[5]:6d} {r[6]:4d} {r[7]:4d}")
print(f"linear steps, N=40 over N=20: {growth:.3f}")
print(f"N=20 finite-difference eps_1 = {eig_num[0]:.3f}")
print(f"N=20 norm ratio, 0.95 of limit, 400 steps: {change[0.95]:.2e}")
print(f"N=20 norm ratio, 1.05 of limit, 100 steps: {change[1.05]:.2e}")
print(f"growing mode: overlap with cosine {overlap:.6f}")
print(f"growing mode: factor per step {step_factor:.4f}")
print(f"N=20 Kerker spectrum {kerker_range[0]:.4f} to {kerker_range[1]:.4f}")
print(f"N=20 kappa = {kappa:.2f}, Chebyshev factor = {cheb:.4f}")
print(f"N=20 linear map, Broyden residual, {n_secants} secants: "
      f"{predicted[n_secants]:.3e}")
print(f"Chebyshev bound for the same: {2*cheb**n_secants:.3e}")
print("quantum box: L (A), eps_max, ratio to 1+(k_TF L/pi)^2:")
for x, e_box, law in zip(box_lengths, box_eps, box_law):
    print(f"{x:6.1f} {e_box:10.2f} {e_box/law:.4f}")
print(f"quantum box: power of L from 40 to 160 A: {box_power:.3f}")
for n in (10, 40):
    print(f"insulator N={n}: eps {ins_range[n][0]:.4f} to "
          f"{ins_range[n][1]:.4f}, smallest with Kerker {ins_kerker[n]:.5f}")
print("N=40 converged excess electrons, layers 1-4 (1e-6/A^2):")
print("  " + " ".join(f"{x*per_area*1e6:.3f}" for x in q_ker[:4]))
print("OK")
```

Output:

```
Fermi energy 5.00 eV, spacing 2.00 A
level shift of first layer 0.050 eV
electrons per layer area 0.10155 1/A^2
k_TF = 1.6602 1/A = 0.8786 1/bohr
k_TF*d = 3.3204
Kerker k0 = 1.20 1/A, alpha = 0.5
Broyden alpha = 0.02, residual reduction 1e-06
N, L (A), eps_1, 1+(k_TF L/pi)^2, eps_min, limit 2/eps_1:
  5   10.0     29.86     28.93   4.047 0.066969
 10   20.0    113.63    112.71   3.825 0.017600
 20   40.0    448.76    447.84   3.773 0.004457
 40   80.0   1789.28   1788.36   3.761 0.001118
N, best linear alpha, estimated steps, steps linear/Kerker/Broyden:
  5 0.058976     50.7     50    9    7
 10 0.017027    205.1    194    9   14
 20 0.004420    821.5    757    9   21
 40 0.001115   3286.7   2948    9   27
linear steps, N=40 over N=20: 3.894
N=20 finite-difference eps_1 = 448.761
N=20 norm ratio, 0.95 of limit, 400 steps: 6.72e-04
N=20 norm ratio, 1.05 of limit, 100 steps: 4.58e+03
growing mode: overlap with cosine 0.999999
growing mode: factor per step -1.1000
N=20 Kerker spectrum 1.5408 to 1.9102
N=20 kappa = 118.93, Chebyshev factor = 0.8320
N=20 linear map, Broyden residual, 8 secants: 1.003e-02
Chebyshev bound for the same: 4.593e-01
quantum box: L (A), eps_max, ratio to 1+(k_TF L/pi)^2:
  40.0     417.47 0.9322
  80.0    1727.45 0.9659
 160.0    7028.17 0.9829
quantum box: power of L from 40 to 160 A: 2.037
insulator N=10: eps 10.0000 to 10.0000, smallest with Kerker 0.16710
insulator N=40: eps 10.0000 to 10.0000, smallest with Kerker 0.01069
N=40 converged excess electrons, layers 1-4 (1e-6/A^2):
  -117.642 108.558 8.383 0.647
OK
```
